# Spin lifetimes in graphene with Rashba and valley-Zeeman coupling

## What I want and what I assume

I want the decay times of a uniform spin polarization in graphene whose spin-orbit coupling is induced by a WSe$_2$ layer. I write $\tau_\perp$ for spin normal to the sheet and $\tau_\parallel$ for spin in the sheet. Each is defined by a decay $e^{-t/\tau}$ of the corresponding spin component.

My premises are these.

1. Near each corner of the Brillouin zone the electrons obey the Dirac Hamiltonian written below. The valley index is $\kappa=+1$ or $-1$. The matrices $\sigma_i$ act on the sublattice and $s_i$ on the spin; both are Pauli matrices with eigenvalues $\pm1$.
2. The Fermi energy $E_F>0$ lies in the conduction band and is much larger than the spin-orbit energies. I keep the leading order in their ratio.
3. Disorder is static, conserves spin, and is isotropic on average. Collisions are elastic, and $E_F\tau_p/\hbar\gg1$, so that a kinetic equation applies.
4. Spin precesses through a small angle during the correlation time of the field that turns it. This is the motional-narrowing condition, which I make precise below.

The Hamiltonian is $H=H_0+H_R+H_{VZ}$ with

$$H_0=\hbar v(\kappa\sigma_xk_x+\sigma_yk_y),$$
$$H_R=\lambda_R(\kappa\sigma_xs_y-\sigma_ys_x),\qquad H_{VZ}=\lambda_{VZ}\,\kappa s_z .$$

The prefactors matter: a definition of the Rashba term with $\lambda_R/2$ in front would change the factors in the lifetimes.

## Step 1: the spin-orbit field in the conduction band

I write $\mathbf k=k(\cos\theta,\sin\theta)$. The conduction state of $H_0$ has the sublattice spinor

$$\chi_\kappa(\theta)=\frac{1}{\sqrt2}\begin{pmatrix}1\\ \kappa e^{i\kappa\theta}\end{pmatrix},$$

and for it

$$\langle\sigma_x\rangle=\kappa\cos\theta,\qquad \langle\sigma_y\rangle=\sin\theta .$$

To first order in the couplings I replace the sublattice matrices by these averages. Since $\kappa^2=1$, the valley sign cancels in the Rashba term:

$$H_{\rm eff}=\lambda_R(\cos\theta\,s_y-\sin\theta\,s_x)+\kappa\lambda_{VZ}s_z .$$

I compare this with $H_{\rm eff}=\tfrac{\hbar}{2}\boldsymbol\Omega_\kappa(\theta)\cdot\mathbf s$ and read off

$$\boldsymbol\Omega_\kappa(\theta)=\Omega_R\,\hat{\mathbf t}(\theta)+\kappa\,\Omega_V\hat{\mathbf z},\qquad \hat{\mathbf t}=(-\sin\theta,\cos\theta,0),$$
$$\Omega_R=\frac{2\lambda_R}{\hbar},\qquad \Omega_V=\frac{2\lambda_{VZ}}{\hbar}.$$

The in-plane part follows the direction of motion. The normal part follows the valley and does not depend on the direction of motion.

I can check the factor 2 without perturbation theory. I take $\kappa=+1$, $\theta=0$ and $u=\hbar vk$. Squaring the Hamiltonian gives

$$H^2=u^2+\lambda_{VZ}^2+2\lambda_R^2+2N,$$
$$N=u\lambda_{VZ}\sigma_xs_z+u\lambda_Rs_y-\lambda_R^2\sigma_zs_z .$$

The three terms of $N$ anticommute pairwise, so their cross products drop out of the square:

$$N^2=u^2(\lambda_{VZ}^2+\lambda_R^2)+\lambda_R^4 .$$

Hence the energies satisfy

$$E^2=u^2+\lambda_{VZ}^2+2\lambda_R^2\pm2\sqrt{u^2(\lambda_{VZ}^2+\lambda_R^2)+\lambda_R^4}.$$

For $u$ much larger than both couplings, the two conduction energies are $u\pm\sqrt{\lambda_R^2+\lambda_{VZ}^2}$ to first order. Their separation is $2\sqrt{\lambda_R^2+\lambda_{VZ}^2}=\hbar|\boldsymbol\Omega_\kappa|$, as the effective field requires.

## Step 2: the kinetic equation

Let $\mathbf s_\kappa(\theta,t)$ be the spin distribution at the Fermi energy. The Heisenberg equation for $H_{\rm eff}$ gives the precession term $\boldsymbol\Omega\times\mathbf s$. Adding collisions,

$$\partial_t\mathbf s_\kappa=\boldsymbol\Omega_\kappa\times\mathbf s_\kappa+C[\mathbf s]_\kappa .$$

With an intravalley rate function $w$ and an intervalley rate function $g$, both even in the scattering angle,

$$C[\mathbf s]_\kappa(\theta)=\int_0^{2\pi}\frac{d\theta'}{2\pi}\Big\{w(\theta-\theta')[\mathbf s_\kappa(\theta')-\mathbf s_\kappa(\theta)]$$
$$\qquad\qquad+\,g(\theta-\theta')[\mathbf s_{-\kappa}(\theta')-\mathbf s_\kappa(\theta)]\Big\}.$$

The collision term is invariant under rotation of $\theta$ and under exchange of the valleys. Its eigenfunctions are therefore $e^{im\theta}$ and $\kappa e^{im\theta}$. I need three of its eigenvalues.

- For a distribution independent of $\theta$ and $\kappa$, the two brackets vanish. The total spin is conserved by collisions.
- For a valley-even distribution proportional to $\cos\theta$ or $\sin\theta$, the eigenvalue is $-1/\tau_p$, with
$$\frac1{\tau_p}=\int_0^{2\pi}\frac{d\varphi}{2\pi}\,[w(\varphi)+g(\varphi)](1-\cos\varphi).$$
This is the momentum relaxation rate, and intervalley collisions contribute to it.
- For a distribution proportional to $\kappa$ and independent of $\theta$, the first bracket vanishes and the second gives $-2\kappa$. The eigenvalue is $-1/\tau_{iv}$, with
$$\frac1{\tau_{iv}}=2\int_0^{2\pi}\frac{d\varphi}{2\pi}\,g(\varphi).$$

I fix the convention here: $\tau_{iv}$ is the decay time of a valley imbalance. If $\Gamma_v$ is the rate at which one electron changes valley, then $\tau_{iv}=1/(2\Gamma_v)$. The factor 2 arises because one transfer removes an electron from one valley and adds it to the other, which changes the imbalance by two.

## Step 3: eliminating the fast part

Let $\mathbf S$ be the average of $\mathbf s_\kappa(\theta)$ over angle and valley, and write $\mathbf s_\kappa=\mathbf S+\delta\mathbf s_\kappa$. Averaging the kinetic equation removes the collision term. The average of $\boldsymbol\Omega_\kappa$ is zero: the Rashba part vanishes over angle and the valley part vanishes over $\kappa$. What remains is

$$\frac{d\mathbf S}{dt}=\langle\boldsymbol\Omega_\kappa\times\delta\mathbf s_\kappa\rangle .$$

So I need $\delta\mathbf s$ to first order in the field. Its source is $\boldsymbol\Omega_\kappa\times\mathbf S$. The polarization $\mathbf S$ changes at a rate of second order in the field, while the sourced parts of $\delta\mathbf s$ relax at the rates $1/\tau_p$ and $1/\tau_{iv}$. When $\Omega_R\tau_p$ and $\Omega_V\tau_{iv}$ are small, I may set $\partial_t\delta\mathbf s=0$ at this order and solve

$$C[\delta\mathbf s]_\kappa=-\boldsymbol\Omega_\kappa\times\mathbf S .$$

The source consists of exactly the two kinds of function whose eigenvalues I listed. The Rashba part is valley-even with first angular harmonics. The valley part is proportional to $\kappa$ and independent of angle. Therefore

$$\delta\mathbf s_\kappa=\tau_p\,\Omega_R\,\hat{\mathbf t}\times\mathbf S+\tau_{iv}\,\kappa\,\Omega_V\,\hat{\mathbf z}\times\mathbf S .$$

I insert this into the equation for $\mathbf S$. The mixed terms contain a single factor $\hat{\mathbf t}$ and a single factor $\kappa$, so they average to zero. With $\kappa^2=1$,

$$\frac{d\mathbf S}{dt}=\tau_p\Omega_R^2\,\langle\hat{\mathbf t}\times(\hat{\mathbf t}\times\mathbf S)\rangle+\tau_{iv}\Omega_V^2\,\hat{\mathbf z}\times(\hat{\mathbf z}\times\mathbf S).$$

For a unit vector, $\hat{\mathbf n}\times(\hat{\mathbf n}\times\mathbf S)=\hat{\mathbf n}(\hat{\mathbf n}\cdot\mathbf S)-\mathbf S$. This removes the component of $\mathbf S$ perpendicular to $\hat{\mathbf n}$ and leaves the parallel one alone.

The angular averages are $\langle\hat t_x^2\rangle=\langle\hat t_y^2\rangle=\tfrac12$ and $\langle\hat t_x\hat t_y\rangle=0$. Along $z$ the Rashba average is $-S_z$, because $\hat{\mathbf t}$ has no $z$ component. Along $x$ it is $\tfrac12S_x-S_x=-\tfrac12S_x$, and likewise along $y$. The valley term gives $-S_x$, $-S_y$ and $0$.

## Step 4: lifetimes and anisotropy

Collecting the components,

$$\boxed{\frac1{\tau_\perp}=\left(\frac{2\lambda_R}{\hbar}\right)^2\tau_p}$$

$$\boxed{\frac1{\tau_\parallel}=\frac1{2\tau_\perp}+\left(\frac{2\lambda_{VZ}}{\hbar}\right)^2\tau_{iv}}$$

Multiplying the second line by $\tau_\perp$ gives the anisotropy

$$\boxed{\zeta\equiv\frac{\tau_\perp}{\tau_\parallel}=\frac12+\left(\frac{\lambda_{VZ}}{\lambda_R}\right)^2\frac{\tau_{iv}}{\tau_p}}$$

I draw three consequences.

- Without valley-Zeeman coupling, $\zeta=\tfrac12$. In-plane spin then lives twice as long as normal spin, because half of the mean-square Rashba field lies along any given in-plane spin and does not turn it.
- The lifetimes are equal when $\tau_{iv}/\tau_p=\lambda_R^2/(2\lambda_{VZ}^2)$. For a larger ratio, normal spin lives longer.
- A known anisotropy and a known ratio of scattering times fix the ratio of the couplings,
$$\left|\frac{\lambda_{VZ}}{\lambda_R}\right|=\sqrt{\left(\zeta-\frac12\right)\frac{\tau_p}{\tau_{iv}}}.$$

## Step 5: a check that keeps the fast variables

I want to test the elimination by solving the kinetic equation without it. For this I take a model in which each collision randomizes the direction of motion, so that $w$ and $g$ are constants. All distributions with $m\neq0$ then relax at $1/\tau_p=w+g$, while $1/\tau_{iv}=2g$. Since $g\le w+g$, this model requires $\tau_{iv}\ge\tau_p/2$.

**Normal spin.** I use the local axes $\hat{\mathbf r}=(\cos\theta,\sin\theta,0)$, $\hat{\mathbf t}$ and $\hat{\mathbf z}$, and write

$$\mathbf s_\kappa=s_z\hat{\mathbf z}+s_r\hat{\mathbf r}+\kappa q\,\hat{\mathbf t},$$

with amplitudes independent of $\theta$ and $\kappa$. Precession keeps this form, and the kinetic equation becomes

$$\dot s_z=-\Omega_Rs_r,$$
$$\dot s_r=\Omega_Rs_z-\Omega_Vq-s_r/\tau_p,$$
$$\dot q=\Omega_Vs_r-q/\tau_p .$$

For small $\Omega_R\tau_p$ the last two variables follow $s_z$. Setting their derivatives to zero gives $q=\Omega_V\tau_ps_r$, and then

$$\frac1{\tau_\perp}=\frac{\Omega_R^2\tau_p}{1+\Omega_V^2\tau_p^2}.$$

This reduces to the boxed result when $\Omega_V\tau_p\ll1$. The valley field slows the loss of normal spin by turning the small in-plane component away from $\hat{\mathbf r}$.

**In-plane spin.** I use $s_x+is_y$, $s_z$ and $s_x-is_y$. A uniform in-plane polarization couples to the angular factors $1$, $e^{-i\theta}$ and $e^{-2i\theta}$ of these three quantities, in this order. I call their amplitudes $P+i\kappa p$, $Z+i\kappa z$ and $Q+i\kappa q'$. The field enters through $\Omega_x+i\Omega_y=i\Omega_Re^{i\theta}$, and the equations close:

$$\dot P=\Omega_RZ-\Omega_Vp,$$
$$\dot Z=-\tfrac12\Omega_R(P+Q)-Z/\tau_p,$$
$$\dot Q=\Omega_RZ+\Omega_Vq'-Q/\tau_p,$$
$$\dot p=\Omega_VP+\Omega_Rz-p/\tau_{iv},$$
$$\dot z=-\tfrac12\Omega_R(p+q')-z/\tau_p,$$
$$\dot q'=\Omega_Rz-\Omega_VQ-q'/\tau_p .$$

To second order, $Z=-\tfrac12\Omega_R\tau_pP$ and $p=\Omega_V\tau_{iv}P$. The first equation then gives the decay rate $\tfrac12\Omega_R^2\tau_p+\Omega_V^2\tau_{iv}$, the boxed result again.

These equations also show what the narrowing condition means. For $\Omega_R=0$, $P$ and $p$ separate from the rest, and a decay $e^{-\Gamma t}$ requires $\Gamma^2-\Gamma/\tau_{iv}+\Omega_V^2=0$. The slow root is

$$\Gamma=\frac{1-\sqrt{1-4\Omega_V^2\tau_{iv}^2}}{2\tau_{iv}} .$$

For $\Omega_V\tau_{iv}\ll1$ it tends to $\Omega_V^2\tau_{iv}$. For $2\Omega_V\tau_{iv}>1$ the root is complex, and the in-plane spin oscillates while it decays. A single lifetime then no longer describes it.

## Step 6: the contrast with Elliott-Yafet relaxation

In the Dyakonov-Perel mechanism above, spin turns between collisions. To isolate the Elliott-Yafet mechanism, in which spin is lost in the collisions, I take a different model. I drop $H_R$ and $H_{VZ}$ and keep $H_I=\lambda_I\kappa\sigma_zs_z$. The energies are $\pm\sqrt{u^2+\lambda_I^2}$ for both spins, so nothing precesses. Scatterers are weak, short-ranged on the scale of the Fermi wavelength, equal on both sublattices and intravalley.

The operator $s_z$ commutes with this Hamiltonian and with the disorder. Normal spin does not decay. In-plane spin is a coherence between $s=+1$ and $s=-1$, and it can decay because the two spins scatter with different phases.

With $\xi=\lambda_I/E_F$ and $\kappa=+1$, the conduction spinor for spin $s$ has weights $(1\pm s\xi)/2$ on the two sublattices. Its overlap after scattering through $\varphi$ is

$$A_s=\frac{1+s\xi}{2}+\frac{1-s\xi}{2}e^{i\varphi}=e^{i\varphi/2}\left(\cos\frac\varphi2-is\xi\sin\frac\varphi2\right).$$

Let $W_0$ be the golden-rule rate with the overlap set to one. An isotropic coherence leaves a state at the mean of the two spin rates and returns with the product $A_+A_-^*$. Its net decay rate is

$$\frac1{\tau_{EY}}=W_0\int_0^{2\pi}\frac{d\varphi}{2\pi}\left[\frac{|A_+|^2+|A_-|^2}{2}-A_+A_-^*\right]=W_0\,\xi^2 .$$

Here the bracket equals $2\xi^2\sin^2(\varphi/2)+i\xi\sin\varphi$, whose second term integrates to zero. The momentum relaxation rate is

$$\frac1{\tau_p}=W_0\int_0^{2\pi}\frac{d\varphi}{2\pi}|A_s|^2(1-\cos\varphi)=W_0\,\frac{1+3\xi^2}{4}.$$

The other valley follows from $\varphi\to-\varphi$ and $\xi\to-\xi$, which changes neither integral. For $\xi\ll1$ the in-plane lifetime is

$$\tau_{EY}=\frac14\left(\frac{E_F}{\lambda_I}\right)^2\tau_p .$$

This lifetime grows in proportion to $\tau_p$. The Dyakonov-Perel lifetimes fall as $1/\tau_p$ when $\tau_{iv}/\tau_p$ is held fixed.

## Numerical illustration: graphene on WSe$_2$

I now put numbers into a model of graphene on WSe$_2$ with proximity coupling on the meV scale. All inputs are assumed: $\lambda_R=$ 0.5 meV, $\lambda_{VZ}=$ 1 meV, $E_F=$ 300 meV, $\tau_p=$ 20 fs and $\tau_{iv}=$ 60 fs. The results belong to this model.

First I check the premises. The kinetic parameter is $E_F\tau_p/\hbar=$ 9.12. The precession rates are $\Omega_R=$ 1.52 ps$^{-1}$ and $\Omega_V=$ 3.04 ps$^{-1}$. The precession angles per correlation time are $\Omega_R\tau_p=$ 0.0304 and $\Omega_V\tau_{iv}=$ 0.182, both below one fifth.

The boxed formulas then give:

| quantity | narrowing formula | full equations of Step 5 |
|---|---|---|
| $\tau_\perp$ (ps) | 21.7 | 21.7 |
| $\tau_\parallel$ (ps) | 1.73 | 1.67 |
| $\zeta=\tau_\perp/\tau_\parallel$ | 12.5 | 13.0 |

The last column uses the slowest decay rate of the three equations for normal spin and of the six equations for in-plane spin. Each lifetime agrees with the narrowing formula within 5 percent.

In the in-plane rate, the valley-Zeeman term is more than ten times the Rashba term. In this model the normal spin therefore outlives the in-plane spin by the factor $\zeta=$ 12.5.